# Why equal phase energies do not guarantee a diverging permittivity: verification in Python

```python
"""
Result under test: in f(P) = a P^2/2 + b P^4/4 + c P^6/6 (c > 0, b < 0),
equal energies of the nonpolar (P = 0) and polar (P = P0) minima leave
finite curvatures a0 and 4*a0, with a0 = 27 W / (2 P0^2), W = barrier.
Permittivity peaks at this boundary but does not diverge there.
P: polarization (C/m^2); f: energy density (J/m^3); E: field (V/m).
Relative permittivity = background + (dP/dE)/eps0.
Permittivities are computed from the shift of a minimum under a small field.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq, minimize_scalar


def energy(P, a, b, c, E=0.0):
    return a*P**2/2 + b*P**4/4 + c*P**6/6 - E*P


def stable_states(a, b, c, E=0.0):
    """All local minima, recognized by comparing energies of neighbours."""
    roots = np.roots([c, 0.0, b, 0.0, a, -E])
    real = roots[np.abs(roots.imag) < 1e-9].real
    h = 1e-4
    return np.array([P for P in real
                     if energy(P + h, a, b, c, E) > energy(P, a, b, c, E)
                     and energy(P - h, a, b, c, E) > energy(P, a, b, c, E)])


def state(a, b, c, branch, E=0.0):
    minima = stable_states(a, b, c, E)
    if branch == "polar":
        return minima.max()
    return minima[np.argmin(np.abs(minima))]


def response(a, b, c, branch, E=0.0, dE=1e4):
    """dP/dE by centred difference of the displaced minimum."""
    return (state(a, b, c, branch, E + dE)
            - state(a, b, c, branch, E - dE)) / (2*dE)


def energy_gap(a, b, c):
    """Polar minimum energy minus nonpolar energy."""
    return energy(state(a, b, c, "polar"), a, b, c)


P0 = 0.20
background = 5.0
thickness = 5e-9
voltage = 0.5
oxide_permittivity = 3.9
field = voltage / thickness
x_limit = (6 - np.sqrt(21)) / 15

print(f"polar-phase polarization at coexistence P0 = {P0:.2f} C/m^2")
print(f"background permittivity = {background:.1f}")
print(f"film thickness = {thickness*1e9:.1f} nm, voltage = {voltage:.2f} V")
print(f"field in film = {field/1e6:.1f} MV/m")
print(f"SiO2 permittivity for equivalent thickness = {oxide_permittivity}")

models = {}
for W in (20e6, 10e6, 5e6):
    c = 81*W / (2*P0**6)
    b = -4*c*P0**2 / 3
    # Coexistence is located by a root search on the energies themselves.
    a0 = brentq(energy_gap, 0.05*b*b/c, 0.24*b*b/c, args=(b, c),
                rtol=1e-13)
    assert np.isclose(a0, 3*b*b/(16*c), rtol=1e-8)
    assert np.isclose(a0, 27*W/(2*P0**2), rtol=1e-8)
    assert np.isclose(state(a0, b, c, "polar"), P0, rtol=1e-8)
    top = minimize_scalar(lambda P: -energy(P, a0, b, c) / W,
                          bounds=(0, P0), method="bounded",
                          options={"xatol": 1e-10})
    assert np.isclose(-top.fun, 1.0, rtol=1e-7)
    assert np.isclose(top.x, P0/np.sqrt(3), rtol=1e-5)

    chi_n = response(a0, b, c, "nonpolar") / epsilon_0
    chi_p = response(a0, b, c, "polar") / epsilon_0
    assert np.isclose(chi_n, 2*P0**2/(27*epsilon_0*W), rtol=1e-5)
    assert np.isclose(chi_n/chi_p, 4.0, rtol=1e-5)

    # The nonpolar minimum must exist just below E_up and not just above.
    E_up = a0*P0*np.sqrt(x_limit)*(1 - x_limit)*(1 - 3*x_limit)
    for factor, expected in ((0.999, 1), (1.001, 0)):
        minima = stable_states(a0, b, c, factor*E_up)
        assert np.sum((minima > 0) & (minima < P0/2)) == expected

    eps_n, eps_p = background + chi_n, background + chi_p
    eot = oxide_permittivity*thickness/eps_n
    models[W] = (a0, b, c, E_up, chi_n)
    print(f"Equal energies, barrier W = {W/1e6:.0f} MJ/m^3:")
    print(f"  a0 = {a0:.4e} V m/C, b = {b:.4e} V m^5/C^3")
    print(f"  c = {c:.4e} V m^9/C^5")
    print(f"  susceptibility: nonpolar {chi_n:.2f}, polar {chi_p:.2f}")
    print(f"  permittivity: nonpolar {eps_n:.2f}, polar {eps_p:.2f}")
    print(f"  equivalent oxide thickness, nonpolar = {eot*1e9:.3f} nm")
    print(f"  nonpolar stability limit E_up = {E_up/1e6:.1f} MV/m")

W = 10e6
a0, b, c, E_up, chi_coex = models[W]

print("Sweep of a for W = 10 MJ/m^3 (gap = polar minus nonpolar energy):")
for ratio in (2.0, 1.3, 1.1, 1.0, 0.9, 0.5, 0.1):
    a = ratio*a0
    eps_n = background + response(a, b, c, "nonpolar")/epsilon_0
    assert np.isclose(eps_n, background + 1/(epsilon_0*a), rtol=1e-4)
    if state(a, b, c, "polar") > P0/2:
        chi_p = response(a, b, c, "polar")/epsilon_0
        s = np.sqrt(b*b - 4*a*c)
        P_squared = (-b + s)/(2*c)
        assert np.isclose(chi_p, 1/(epsilon_0*2*P_squared*s), rtol=1e-4)
        gap = round(energy_gap(a, b, c)/1e6, 3) + 0.0
        tail = f"polar {background + chi_p:.2f}, gap {gap:.3f} MJ/m^3"
    else:
        tail = "no polar minimum"
    print(f"  a/a0 = {ratio:.1f}: permittivity nonpolar {eps_n:.2f}, {tail}")

# Equilibrium permittivity must climb to the boundary from both sides.
ratios = np.concatenate((np.linspace(-1.0, 0.999, 40),
                         np.linspace(1.001, 3.0, 40)))
equilibrium = []
for ratio in ratios:
    a = ratio*a0
    branch = "polar" if energy_gap(a, b, c) < 0 else "nonpolar"
    equilibrium.append(response(a, b, c, branch)/epsilon_0)
equilibrium = np.array(equilibrium)
assert np.all(np.diff(equilibrium[:40]) > 0)
assert np.all(np.diff(equilibrium[40:]) < 0)
assert np.argmax(equilibrium) == 40
assert equilibrium.max() < chi_coex
print(f"largest equilibrium permittivity in scan = "
      f"{background + equilibrium.max():.2f} at a/a0 = {ratios[40]:.3f}")

# Curvature near coexistence: barrier term plus energy-difference term.
residuals = []
for t in (0.01, 0.005):
    a = a0*(1 + t)
    curvature = 1/response(a, b, c, "nonpolar", dE=1e3)
    estimate = (13.5*W + 2*energy_gap(a, b, c))/P0**2
    residuals.append(curvature - estimate)
    assert abs(residuals[-1]) < 1e-4*a0
# An error of second order must fall by about four when t is halved.
assert abs(residuals[0]/residuals[1] - 4) < 0.1

# Loss of each minimum happens at unequal energies.
gap_at_nonpolar_loss = energy_gap(0.0, b, c)/W
assert np.isclose(gap_at_nonpolar_loss, -8, rtol=1e-8)
assert np.min(np.abs(stable_states(-1e-3*a0, b, c))) > P0/2
assert np.min(np.abs(stable_states(1e-3*a0, b, c))) < 1e-12
a_edge = 4*a0/3
gap_at_polar_loss = energy_gap(a_edge*(1 - 1e-4), b, c)/W
assert np.isclose(gap_at_polar_loss, 2, rtol=1e-3)
assert len(stable_states(a_edge*(1 + 1e-4), b, c)) == 1
print(f"gap/W where nonpolar minimum is lost = {gap_at_nonpolar_loss:.3f}")
print(f"gap/W where polar minimum is lost = {gap_at_polar_loss:.3f}")

gain_n = chi_coex*epsilon_0/response(a_edge, b, c, "nonpolar")
gain_p = response(a0, b, c, "polar")/response(0.0, b, c, "polar")
assert np.isclose(gain_n, 4/3, rtol=1e-4)
assert np.isclose(gain_p, 8/3, rtol=1e-4)
print(f"nonpolar susceptibility gain, a = 4a0/3 to a0: {gain_n:.3f}")
print(f"polar susceptibility gain, a = 0 to a0: {gain_p:.3f}")

# For b >= 0 the boundary is a = 0 and the curvature does vanish there.
for label, b_test, expected in (("b > 0", abs(b), 2.0), ("b = 0", 0.0, 4.0)):
    curvatures = []
    for scale in (1e-2, 1e-3):
        a = scale*a0
        k_n = 1/response(a, b_test, c, "nonpolar", dE=10.0)
        k_p = 1/response(-a, b_test, c, "polar", dE=10.0)
        assert np.isclose(k_n, a, rtol=1e-3)
        curvatures.append(k_p)
    assert np.isclose(k_p/a, expected, rtol=1e-3)
    assert curvatures[1] < 0.11*curvatures[0]
    print(f"{label}: polar curvature/|a| at a = -0.001 a0: {k_p/a:.3f}")

# Bias softens the nonpolar minimum when b < 0.
P_bias = state(a0, b, c, "nonpolar", E=field)
chi_bias = response(a0, b, c, "nonpolar", E=field)/epsilon_0
local_curvature = a0 + 3*b*P_bias**2 + 5*c*P_bias**4
assert field < E_up and 0 < P_bias < P0/2
assert np.isclose(chi_bias, 1/(epsilon_0*local_curvature), rtol=1e-4)
assert chi_bias > chi_coex
print(f"W = 10 MJ/m^3, a = a0, bias {field/1e6:.0f} MV/m, nonpolar branch:")
print(f"  P = {P_bias:.4f} C/m^2, permittivity = {background+chi_bias:.2f}")
print(f"E_up/(a0 P0) = {E_up/(a0*P0):.4f}")

print("all assertions hold")
```

It prints:

```
polar-phase polarization at coexistence P0 = 0.20 C/m^2
background permittivity = 5.0
film thickness = 5.0 nm, voltage = 0.50 V
field in film = 100.0 MV/m
SiO2 permittivity for equivalent thickness = 3.9
Equal energies, barrier W = 20 MJ/m^3:
  a0 = 6.7500e+09 V m/C, b = -6.7500e+11 V m^5/C^3
  c = 1.2656e+13 V m^9/C^5
  susceptibility: nonpolar 16.73, polar 4.18
  permittivity: nonpolar 21.73, polar 9.18
  equivalent oxide thickness, nonpolar = 0.897 nm
  nonpolar stability limit E_up = 269.2 MV/m
Equal energies, barrier W = 10 MJ/m^3:
  a0 = 3.3750e+09 V m/C, b = -3.3750e+11 V m^5/C^3
  c = 6.3281e+12 V m^9/C^5
  susceptibility: nonpolar 33.46, polar 8.37
  permittivity: nonpolar 38.46, polar 13.37
  equivalent oxide thickness, nonpolar = 0.507 nm
  nonpolar stability limit E_up = 134.6 MV/m
Equal energies, barrier W = 5 MJ/m^3:
  a0 = 1.6875e+09 V m/C, b = -1.6875e+11 V m^5/C^3
  c = 3.1641e+12 V m^9/C^5
  susceptibility: nonpolar 66.93, polar 16.73
  permittivity: nonpolar 71.93, polar 21.73
  equivalent oxide thickness, nonpolar = 0.271 nm
  nonpolar stability limit E_up = 67.3 MV/m
Sweep of a for W = 10 MJ/m^3 (gap = polar minus nonpolar energy):
  a/a0 = 2.0: permittivity nonpolar 21.73, no polar minimum
  a/a0 = 1.3: permittivity nonpolar 30.74, polar 39.27, gap 18.342 MJ/m^3
  a/a0 = 1.1: permittivity nonpolar 35.42, polar 15.58, gap 6.572 MJ/m^3
  a/a0 = 1.0: permittivity nonpolar 38.46, polar 13.37, gap 0.000 MJ/m^3
  a/a0 = 0.9: permittivity nonpolar 42.18, polar 12.01, gap -6.911 MJ/m^3
  a/a0 = 0.5: permittivity nonpolar 71.93, polar 9.43, gap -37.264 MJ/m^3
  a/a0 = 0.1: permittivity nonpolar 339.64, polar 8.33, gap -71.085 MJ/m^3
largest equilibrium permittivity in scan = 38.43 at a/a0 = 1.001
gap/W where nonpolar minimum is lost = -8.000
gap/W where polar minimum is lost = 1.999
nonpolar susceptibility gain, a = 4a0/3 to a0: 1.333
polar susceptibility gain, a = 0 to a0: 2.667
b > 0: polar curvature/|a| at a = -0.001 a0: 2.000
b = 0: polar curvature/|a| at a = -0.001 a0: 4.000
W = 10 MJ/m^3, a = a0, bias 100 MV/m, nonpolar branch:
  P = 0.0332 C/m^2, permittivity = 54.19
E_up/(a0 P0) = 0.1994
all assertions hold
```
